# Finding every subband when the effective mass depends on energy

## What goes wrong with the usual settings

Take two 12 nm channels separated by a 5 nm barrier, with parameters rough for In₀.₅₃Ga₀.₄₇As channels and In₀.₅₂Al₀.₄₈As barriers. With an energy-dependent mass, this structure has eight subbands below the barrier edge. With the mass fixed at its band-edge value it has six. Refining those six solutions with the energy-dependent mass gives six distinct subbands, each converged, and no sign that two are absent. Scanning the energy from 1 meV in 5 meV steps for sign changes of the wave at the far wall also gives six, because two subbands 0.5 meV apart fall between neighbouring scan points. A scan with another starting point can miss more, since the next pair is only 1.7 meV apart.

A small residual shows that a subband has been found. It does not show that all have been found. The setting "energy-dependent mass" or "nonparabolicity" therefore needs three companions: a linearization that supplies enough starting states, a residual correction that keeps their order, and an independent count.

## What the setting solves

The guide concerns subband bottoms, at zero in-plane momentum. Let $V(z)$ be the conduction edge, $E_g(z)$ the gap, $v=V-E_g$ the valence edge and $m_c(z)$ the band-edge mass in units of the electron mass $m_e$. With $t=\hbar^2/2m_e=0.0381\ \mathrm{eV\,nm^2}$,

$$-t\frac{d}{dz}\left[\frac{1}{m(z,E)}\frac{d\psi}{dz}\right]+V\psi=E\psi,\qquad m=m_c\left(1+\frac{E-V}{E_g}\right).$$

This is the two-band mass. The bracket equals $(E-v)/E_g$, so

$$\frac{t}{m}=\frac{p^2}{E-v},\qquad p^2=\frac{tE_g}{m_c}.$$

In a channel the mass grows with energy. In a barrier, where $E<V$, it is lighter than at the barrier's band edge.

The wave vanishes at two outer walls. Two conditions carry the argument: every conduction edge lies above every valence edge, $\min V>\max v$, and energies are sought above $\max v$. A broken-gap structure violates the first, and the count below does not then apply unchanged.

**A limit that can be solved by hand.** In one uniform layer of width $L$ with $V=0$ and hard walls, $\psi=\sin qz$ with $q=n\pi/L$. The equation becomes $p^2q^2=E(E+E_g)$, whose positive root is

$$E=\frac{E_g}{2}\left[\sqrt{1+\frac{4tq^2}{m_cE_g}}-1\right].$$

For $tq^2/m_c\ll E_g$ this returns the parabolic energy $tq^2/m_c$. For $pq\gg E_g$ it grows as $pq$, linearly in $n$, so high subbands lie closer together than a fixed mass predicts.

**Why states are gained.** Consider one channel with thick barriers of height $V_0$. At the threshold $E=V_0$ the outside wave is flat, so $\psi'=0$ at both channel faces. A new state therefore appears whenever $kL=n\pi$, where $k=\sqrt{m(V_0)V_0/t}$. Including the state that is always bound, the number is $1+\lfloor kL/\pi\rfloor$. For $V_0=0.52$ eV, $m_c=0.042$ and $E_g=0.74$ eV:

- Fixed mass: $k=\sqrt{0.042\times0.52/0.0381}=0.757\ \mathrm{nm^{-1}}$, so $kL/\pi=2.89$ and three states are bound.
- Energy-dependent mass: $m(V_0)=0.042(1+0.52/0.74)=0.0715$, so $k=0.988\ \mathrm{nm^{-1}}$, $kL/\pi=3.77$ and four are bound.

Two weakly coupled channels double these numbers, giving six and eight. Stronger coupling could shift a state across the threshold, so this is an estimate to be confirmed by the count.

## The grid equation

Place $\psi_i$ on nodes with spacing $h$, and $p_k,v_k$ on the cell between nodes $k$ and $k+1$. Put each interface on a node. The flux through a cell is

$$J_k=\frac{p_k^2}{E-v_k}\,\frac{\psi_{k+1}-\psi_k}{h}.$$

Integrating the wave equation over the half-cells on both sides of node $i$ and dividing by $h$ gives

$$-\frac{J_i-J_{i-1}}{h}+(V_i-E)\psi_i=0,$$

where $V_i$ is the average of the two sides. Define $(G\psi)_k=p_k(\psi_{k+1}-\psi_k)/h$. Its transpose is $(G^T\phi)_i=(p_{i-1}\phi_{i-1}-p_i\phi_i)/h$, which supplies the minus sign before the flux difference. Hence

$$T(E)\psi=0,\qquad T(E)=V-E+G^T(E-v)^{-1}G. \tag{1}$$

$T$ is real, symmetric and tridiagonal, and $E$ enters it nonlinearly.

**How the grid error scales.** Inside a uniform layer the second difference replaces $q^2$ by $2(1-\cos qh)/h^2$, which is even in $h$. At an interface node 0, continue each layer's discrete solution one node past the interface. Write $c=p^2/(E-v)$, with L and R for the two sides. Subtracting half of each layer's interior equation from the interface equation removes $V$ and $E$ and leaves

$$c_L\frac{\psi^L_1-\psi^L_{-1}}{2h}=c_R\frac{\psi^R_1-\psi^R_{-1}}{2h}.$$

This is also even in $h$. The energy error thus begins at $h^2$ and continues at $h^4$, and $(4E_h-E_{2h})/3$ removes the leading part.

## Two linearizations

**The larger, equivalent matrix.** Introduce $\phi=(E-v)^{-1}G\psi$. Then $E\phi=v\phi+G\psi$, and (1) reads $E\psi=V\psi+G^T\phi$. Together,

$$\begin{pmatrix}V&G^T\\G&v\end{pmatrix}\begin{pmatrix}\psi\\\phi\end{pmatrix}=E\begin{pmatrix}\psi\\\phi\end{pmatrix}. \tag{2}$$

Above $\max v$ the elimination can be reversed, so (1) and (2) have the same energies there. The matrix is symmetric, so its energies are real. The price is a doubled dimension and many valence states. If a program offers this form and the size is affordable, full diagonalization misses nothing on the grid.

**The tangent at the top of the window.** Let $\sigma$ be the highest energy of interest, itself not a subband energy. Define

$$B(E)=-\frac{dT}{dE}=1+G^T(E-v)^{-2}G. \tag{3}$$

Replacing $T(E)$ by $T(\sigma)-(E-\sigma)B(\sigma)$ gives an ordinary generalized eigenproblem of the original size:

$$T(\sigma)x=(E-\sigma)B(\sigma)x. \tag{4}$$

The choice of $\sigma$ as the expansion point makes the number of starting states right, as the count shows.

## The count that closes the list

Let $\mu_1(E)<\mu_2(E)<\dots$ be the eigenvalues of $T(E)$. They are distinct because the off-diagonal elements are nonzero: the first component of an eigenvector then fixes all the others. Differentiate $Tx=\mu x$ for unit $x$ and multiply by $x^T$. The terms containing $dx/dE$ cancel, leaving

$$\frac{d\mu_j}{dE}=-x^TB(E)x\le-1. \tag{5}$$

The inequality holds because the second term of $B$ is a sum of squares. Each curve falls steadily and crosses zero at most once. Its crossing is subband $j$, with energy $\lambda_j$.

At $E=\min V$,

$$x^TTx=\sum_i(V_i-\min V)x_i^2+\sum_k\frac{(Gx)_k^2}{\min V-v_k}>0.$$

It cannot vanish, since $Gx=0$ with zero walls forces $x=0$. All curves start positive, so those negative at $\sigma$ are those that have crossed:

$$\text{number of subbands below }\sigma=\nu(\sigma), \tag{6}$$

where $\nu(\sigma)$ is the number of negative eigenvalues of $T(\sigma)$.

No eigenvalue need be computed to obtain it. With diagonal $a_i$ and off-diagonal $b_i$, elimination gives the pivots

$$d_1=a_1,\qquad d_i=a_i-\frac{b_{i-1}^2}{d_{i-1}}.$$

This writes $T=LDL^T$ with $L$ invertible. By Sylvester's law such a transformation preserves the number of negative eigenvalues, so $\nu$ is the number of negative pivots. One pass along the grid suffices.

The same law applies to (4). Setting $y=B^{1/2}x$ turns its matrix into $B^{-1/2}T(\sigma)B^{-1/2}$, which has $\nu(\sigma)$ negative eigenvalues. The tangent problem therefore supplies exactly $\nu(\sigma)$ starting energies below $\sigma$.

**Where the starting energies lie.** For $a=E-v$ and $b=\sigma-v$,

$$\frac1a-\frac1b-\frac{b-a}{b^2}=(b-a)\left(\frac1{ab}-\frac1{b^2}\right)=\frac{(b-a)^2}{ab^2}\ge0.$$

Inserted between $G^T$ and $G$, this says that $T(E)$ is nowhere below its tangent in the sense of quadratic forms. By the min–max principle, the ordered eigenvalues obey the same inequality. At $E=\lambda_j$ the $j$-th tangent curve is thus zero or negative. Since it falls with energy, it crossed zero at or below $\lambda_j$. Every tangent energy is a lower bound for the subband with the same index.

Freezing the mass at its value for $E=\sigma$ replaces $B$ in the tangent by 1. For $E<\sigma$ this lowers the form further, so

$$E_j^{\rm frozen}\le E_j^{\rm tangent}\le\lambda_j,\qquad j\le\nu(\sigma). \tag{7}$$

Above $\sigma$ the frozen mass is too light, and its energies are no longer lower bounds.

The tangent is the better start and has the same count.

## Residual correction without losing the index

Starting from tangent energy $j$, compute the $j$-th eigenvector $x$ of $T(E)$, normalize it, and update

$$E_{\rm new}=E+\frac{x^TT(E)x}{x^TB(E)x}. \tag{8}$$

The numerator is $\mu_j$ and the denominator is $-\mu_j'$, so this is Newton's method on one labelled curve. If $\mu_j(E)>0$ the root lies above $E$; if negative, below. These signs maintain a bracket, and a step that leaves it is replaced by the midpoint.

For the error, expand about $E$:

$$0=\mu_j(\lambda_j)=\mu_j+\mu_j'(\lambda_j-E)+\tfrac12\mu_j''(\xi)(\lambda_j-E)^2,$$

with $\xi$ between $E$ and $\lambda_j$. Solving for $-\mu_j/\mu_j'$ and using (8),

$$E_{\rm new}-\lambda_j=\frac{\mu_j''(\xi)}{2\mu_j'(E)}(E-\lambda_j)^2. \tag{9}$$

An unguarded correction instead solves $T(E)y=B(E)x$, normalizes $y$, and updates $E$ from the new vector. It can converge just as well, but nothing fixes which subband it approaches. Nor can six starts yield eight results.

**What the residual proves.** For any unit vector $x$, let $\rho=\|T(E)x\|$. Expanding $x$ in eigenvectors of $T(E)$ shows that some eigenvalue satisfies $|\mu_i|\le\rho$. By (5), its curve reaches zero within $|\mu_i|$ of $E$: above if $\mu_i>0$, below if $\mu_i<0$. Therefore

$$\text{some subband satisfies }|\lambda-E|\le\rho,\qquad\text{if }E-\rho>\max v. \tag{10}$$

The condition keeps the argument away from the valence poles. If $\nu(\sigma)$ such intervals are disjoint and lie between $\max v$ and $\sigma$, each contains one subband and none is missing. This completeness belongs to the grid problem, up to rounding. A grid too coarse for the waves can still misrepresent the continuum.

## Reading a double-channel calculation

The channels have $V=0$, $E_g=0.74$ eV and $m_c=0.042$. The barriers have $V=0.52$ eV, $E_g=1.46$ eV and $m_c=0.075$. The outer barriers are 15 nm wide. The valence edges are $-0.74$ and $-0.94$ eV, so the condition on the edges holds. With $h=0.1$ nm there are 589 nodes, and the pivots at $\sigma=0.52$ eV give $\nu=8$.

The continuum column uses no grid. It carries $\psi$ and $\psi'/m$ through each layer with trigonometric or hyperbolic functions and finds the energies at which $\psi$ vanishes at the far wall. All energies are in eV.

| $j$ | Tangent | Corrected | Continuum |
|---|---|---|---|
| 1 | 0.0344 | 0.03874 | 0.03873 |
| 2 | 0.0348 | 0.03923 | 0.03922 |
| 3 | 0.1301 | 0.13931 | 0.13930 |
| 4 | 0.1315 | 0.14103 | 0.14102 |
| 5 | 0.2670 | 0.27391 | 0.27393 |
| 6 | 0.2708 | 0.27780 | 0.27782 |
| 7 | 0.4185 | 0.41999 | 0.42009 |
| 8 | 0.4275 | 0.42883 | 0.42894 |

All tangent values lie below the corrected ones, as (7) requires. The residual radii are below $10^{-11}$ eV, while the closest levels are $5\times10^{-4}$ eV apart. Eight disjoint intervals match the count of eight. Diagonalizing (2) gives the same eight energies within $10^{-11}$ eV.

For the first subband, the starting error is 4.3 meV and one correction leaves $6.7\times10^{-7}$ eV. The coefficient in (9) is then $6.7\times10^{-7}/(4.3\times10^{-3})^2=0.036\ \mathrm{eV^{-1}}$ in magnitude. The next error should be near $0.036(6.7\times10^{-7})^2\approx2\times10^{-14}$ eV, so two corrections suffice for this subband.

The grid error has a different size. Relative to the continuum, the largest error is 0.44 meV for $h=0.2$ nm and 0.11 meV for $h=0.1$ nm. The ratio is 4.0, as $h^2$ scaling requires. Extrapolation reduces the largest error to about $10^{-4}$ meV. Tightening the residual cannot remove a grid error.

The band-edge-mass levels are 0.0371, 0.0374, 0.1491, 0.1504, 0.3326 and 0.3384 eV. The first pair lies below the true pair, although a heavier channel mass lowers energies. The barrier acts the other way, because its mass is lighter below its band edge. For the lowest state the balance can be proved. Let $y$ be the band-edge-mass state and $E_0$ its energy. Since $E_0<\lambda_1$, $\mu_1(E_0)>0$, and hence $y^TT(E_0)y>0$. With the band-edge mass the same form is zero. The change of mass therefore raises the form, and only the barrier can do that.

## Normalization is part of the setting

Eigenvectors of (2) with different energies satisfy

$$\psi_i^T\psi_j+\phi_i^T\phi_j=0.$$

The conduction parts $\psi$ alone need not be orthogonal. With each $\psi$ normalized separately, the largest overlap here is 0.049; with both components it vanishes to rounding. Within this model, charge densities and matrix elements of an electrostatic potential need both components, with each state scaled so that its full norm, $\psi^T\psi+\phi^T\phi=\psi^TB(E)\psi$, equals one. Keeping only $\psi$ would leave out the valence share of the charge.

The valence share $\phi^T\phi/\psi^TB\psi$ is 3.6% in the first subband and 22% in the eighth. In the hard-wall limit, $\phi^T\phi/\psi^T\psi=p^2q^2/(E+E_g)^2=E/(E+E_g)$, so the share is $E/(2E+E_g)$. At the two energies this gives 4.7% and 27%. The limit has the right trend but overstates the share.

## How far the numbers reach a real device

The parameters are rough room-temperature values for lattice-matched layers on InP, and a double channel of this kind is a plausible transistor structure. The model assumes flat bands, which a charged device does not have. For a total density of $10^{12}\ \mathrm{cm^{-2}}$ shared equally, each channel holds $n_w=5\times10^{11}\ \mathrm{cm^{-2}}$. If this charge is uniform and the field vanishes at one face, the energy change across the channel is $e^2n_wL/2\varepsilon=39$ meV, for a rough relative permittivity of 13.9. That is a scale for the bending, not a computed level shift, but it is comparable with the first subband energy. Where level positions in a charged device matter to about 10 meV or better, the potential should therefore come from the Poisson equation.

Other omissions were sized by repeating the continuum calculation with one change at a time:

- **Spin–orbit splitting.** Take $1/m$ proportional to $2/(E-v)+1/(E-v+\Delta)$, with $\Delta=0.33$ eV in all layers and the band-edge mass retained. The largest shift is 7.5 meV.
- **Heating.** Reduce both gaps by 35 meV, roughly a 100 K rise, with $p$ and the conduction offset fixed. The largest shift is 7.7 meV.
- **Unequal channels.** Widen one channel by 0.3 nm. The lowest splitting rises from 0.49 to 1.55 meV, so the ideal value should not be taken as a device prediction.

The first two changes retain eight bound levels. The upper levels have a further limit: the bulk L valley lies roughly 0.5 eV above the channel's conduction edge, and so only about 0.07 eV above subband 8. Its position is uncertain by several hundredths of an eV, and it is absent from the model.

## Choosing the settings

1. **Check the edges first.** Use the count (6) when $\min V>\max v$, including any electrostatic potential. For a broken gap, use (2) and identify the states by their components.
2. **Set the window before the number of states.** Choose $\sigma$ from the physics, compute $\nu(\sigma)$, and request that many subbands. If a level lies within numerical error of $\sigma$, move $\sigma$.
3. **Linearize at the top.** The number of starts below the expansion point equals the count there. With a lower expansion point, the starts below the window top can outnumber the subbands. After raising the window, linearize again.
4. **Correct by index and compare the count.** Accept the list when the intervals in (10) are disjoint, lie in the window and number $\nu(\sigma)$. Identical channels far apart can give pairs closer than rounding allows intervals to separate; the difference of the counts just above and just below such a group then gives the number of subbands in it. If only unguarded correction is available, treat a shortfall as missing subbands and search between counts at intermediate energies.
5. **Refine the grid separately.** Halve $h$ until the energies and the count are stable for the intended use.
6. **Inspect another mass law before using it.** If $1/m$ is positive and does not increase with energy in any layer, from $\min V$ to $\sigma$, then (5) and (6) survive. If it is also convex, the tangent energies remain lower bounds. The spin–orbit form above meets both conditions, since each of its terms is positive, falling and convex above its pole.
